**Surface charge of a nondegenerate semiconductor against direct integration of Poisson's equation**

The result under test is Qs = −sgn(ψs) √(2εkT G(us)), with G(u) = p0(e^−u + u − 1) + n0(e^u − u − 1) and us = qψs/kT. Here ψs is the surface potential relative to the neutral interior, p0 and n0 are the interior hole and electron densities, ε is the permittivity, and Qs is the total semiconductor charge per area. The program integrates the second-order Poisson equation from its exponential tail to the surface, sums the hole and electron excesses, and asserts that their charge agrees with the formula for p-type, n-type and intrinsic material. It also asserts the semiconductor and quasi-static capacitances against finite differences of these charges, together with the flat-band, depletion, intrinsic and formal exponential limits. Fermi–Dirac integrals are used to assert that the Boltzmann surface densities at −0.10 V and 0.80 V are in error by less than 1 percent. The largest relative difference between the formula and the integrated charge is 4.6 × 10⁻¹². For the model p-type example, the output shows a total charge of −49.3 nC/cm² at threshold, of which electrons carry 1.86 percent.

## Numerical verification

```python
"""Surface charge of a nondegenerate semiconductor in equilibrium.

Result under test:
  Qs = -sgn(psi_s) sqrt(2 eps k T G(us)),  us = q psi_s/(k T),
  G(u) = p0 (exp(-u) + u - 1) + n0 (exp(u) - u - 1).
psi_s: surface potential relative to the neutral bulk; p0, n0: bulk hole
and electron densities; eps: permittivity; Qs: total charge per area.
The independent side integrates the second-order Poisson equation from
the bulk tail to the surface and sums carrier excesses along the way.
All internal quantities are in SI units.
"""
import math
from scipy.constants import e as q, k as kB, epsilon_0
from scipy.integrate import solve_ivp, quad

T = 300.0
eps_r = 12.0
eps = eps_r * epsilon_0
ni = 1e10 * 1e6
NA = 1e16 * 1e6
N_band = 3e19 * 1e6
ox_r, t_ox = 4.0, 10e-9
C_ox = ox_r * epsilon_0 / t_ox
Vt = kB * T / q
TO_CM = 1e5       # C/m^2 to nC/cm^2, and F/m^2 to nF/cm^2


def bulk_densities(net_acceptors):
    """Hole and electron densities from neutrality and mass action."""
    half = abs(net_acceptors) / 2
    major = half + math.sqrt(half**2 + ni**2)
    minor = ni**2 / major
    return (major, minor) if net_acceptors >= 0 else (minor, major)


def debye_length(p0, n0):
    return math.sqrt(eps * Vt / (q * (p0 + n0)))


def closed_charge(psi, p0, n0):
    u = psi / Vt
    G = p0 * (math.expm1(-u) + u) + n0 * (math.expm1(u) - u)
    return -math.copysign(math.sqrt(2 * eps * kB * T * G), psi)


def closed_capacitance(psi, p0, n0):
    u = psi / Vt
    rho = q * (p0 * math.expm1(-u) - n0 * math.expm1(u))
    return eps * rho / closed_charge(psi, p0, n0)


def integrate_poisson(psi, p0, n0):
    """Return total charge, hole excess, electron excess, surface field."""
    total = p0 + n0
    a, b = p0 / total, n0 / total
    target = psi / Vt
    start = math.copysign(1e-6, psi)

    def rhs(s, y):
        # The bound only guards rejected trial steps against overflow.
        u = max(-200.0, min(200.0, y[0]))
        holes = a * math.expm1(-u)
        electrons = b * math.expm1(u)
        return [y[1], electrons - holes, holes, electrons]

    def reached(s, y):
        return y[0] - target
    reached.terminal = True

    # In the linear tail u decays exponentially over one Debye length.
    y0 = [start, start, -a * start, b * start]
    sol = solve_ivp(rhs, (0, 100), y0, method="DOP853", events=reached,
                    rtol=1e-11, atol=1e-14)
    assert sol.status == 1
    end = sol.y_events[0][0]
    LD = debye_length(p0, n0)
    hole_sheet = end[2] * total * LD
    electron_sheet = end[3] * total * LD
    field = Vt * end[1] / LD
    return (q * (hole_sheet - electron_sheet), hole_sheet,
            electron_sheet, field)


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


p0, n0 = bulk_densities(NA)
assert close(p0 - n0, NA, 1e-12)
LD = debye_length(p0, n0)
potentials = [-0.10, 0.10, 0.30, 0.60, 0.80]

# Closed charge and Gauss's law against the integrated carrier charge.
worst = 0.0
cases = [(NA, v) for v in potentials]
cases += [(-NA, 0.10), (-NA, -0.30), (-NA, -0.80), (0.0, 0.30), (0.0, -0.20)]
for net, psi in cases:
    p_b, n_b = bulk_densities(net)
    Q_num, _, _, field = integrate_poisson(psi, p_b, n_b)
    Q_formula = closed_charge(psi, p_b, n_b)
    worst = max(worst, abs(Q_formula / Q_num - 1))
    assert close(Q_formula, Q_num, 1e-6)
    assert close(-eps * field, Q_num, 1e-6)

# Intrinsic special case.
p_i, n_i = bulk_densities(0.0)
Q_i = integrate_poisson(0.30, p_i, n_i)[0]
sinh_form = -2 * math.sqrt(2 * eps * kB * T * ni) * math.sinh(0.15 / Vt)
assert close(sinh_form, Q_i, 1e-6)

# Capacitances from charge differences; tolerance covers the finite step.
h = 0.5e-3
for psi in potentials:
    Q_lo = integrate_poisson(psi - h, p0, n0)[0]
    Q_hi = integrate_poisson(psi + h, p0, n0)[0]
    Cs = closed_capacitance(psi, p0, n0)
    assert close(Cs, -(Q_hi - Q_lo) / (2 * h), 3e-4)
    dV = 2 * h - (Q_hi - Q_lo) / C_ox
    series = 1 / (1 / C_ox + 1 / Cs)
    assert close(series, -(Q_hi - Q_lo) / dV, 3e-4)

h_fb = 2e-3
Q_minus = integrate_poisson(-h_fb, p0, n0)[0]
Q_plus = integrate_poisson(h_fb, p0, n0)[0]
C_fb = eps / LD
assert close(C_fb, (Q_minus - Q_plus) / (2 * h_fb), 3e-4)

# Depletion limit, with and without the thermal-voltage correction.
Q_dep = integrate_poisson(0.30, p0, n0)[0]
dep_corrected = -math.sqrt(2 * eps * q * NA * (0.30 - Vt))
dep_plain = -math.sqrt(2 * eps * q * NA * 0.30)
assert close(dep_corrected, Q_dep, 1e-4)
assert abs(dep_plain / Q_dep - 1) > 0.01

# Formal exponential limits of the Boltzmann model.
pref = math.sqrt(2 * eps * kB * T)
acc_limit = pref * math.sqrt(p0) * math.exp(0.30 / (2 * Vt))
inv_limit = -pref * math.sqrt(n0) * math.exp(1.00 / (2 * Vt))
assert close(acc_limit, integrate_poisson(-0.30, p0, n0)[0], 1e-3)
assert close(inv_limit, integrate_poisson(1.00, p0, n0)[0], 1e-3)


def fermi_density_ratio(boltzmann_density):
    """Fermi-Dirac over Boltzmann density for a parabolic band."""
    z = boltzmann_density / N_band
    eta = math.log(z)
    integral = quad(lambda t: 2 * t * t / (1 + math.exp(t * t - eta)),
                    0, 10, epsabs=1e-13, epsrel=1e-10)[0]
    return 2 / math.sqrt(math.pi) * integral / z


p_surface = p0 * math.exp(0.10 / Vt)
n_surface = n0 * math.exp(0.80 / Vt)
ratio_p = fermi_density_ratio(p_surface)
ratio_n = fermi_density_ratio(n_surface)
for density, ratio in [(p_surface, ratio_p), (n_surface, ratio_n)]:
    assert abs(ratio - 1) < 0.01
    assert abs(ratio - (1 - density / N_band / 2**1.5)) < 1e-4

# Conventional threshold: surface electron density equals p0.
psi_th = Vt * math.log(p0 / n0)
Q_th, holes_th, electrons_th, field_th = integrate_poisson(psi_th, p0, n0)
assert close(closed_charge(psi_th, p0, n0), Q_th, 1e-6)

print(f"Temperature: {T:.0f} K; kT/q: {Vt*1e3:.3f} mV")
print(f"Relative permittivity, semiconductor: {eps_r:.0f}")
print(f"Intrinsic density: {ni/1e6:.2e} cm^-3")
print(f"Acceptor density: {NA/1e6:.2e} cm^-3")
print(f"Bulk holes p0: {p0/1e6:.4e} cm^-3")
print(f"Bulk electrons n0: {n0/1e6:.4e} cm^-3")
print(f"Effective density of each band: {N_band/1e6:.1e} cm^-3")
print(f"Insulator: thickness {t_ox*1e9:.0f} nm, rel. permittivity {ox_r:.0f}")
print(f"Insulator capacitance: {C_ox*TO_CM:.2f} nF/cm^2")
print(f"Debye length: {LD*1e9:.2f} nm")
print(f"Flat-band semiconductor capacitance: {C_fb*TO_CM:.2f} nF/cm^2")
C_fb_total = 1 / (1 / C_ox + 1 / C_fb)
print(f"Flat-band total capacitance: {C_fb_total*TO_CM:.2f} nF/cm^2")
print("psi_s (V) | us | hole term/p0 | electron term/p0 | Qs (nC/cm^2)")
for psi in potentials:
    u = psi / Vt
    hole_term = math.expm1(-u) + u
    electron_term = n0 / p0 * (math.expm1(u) - u)
    Q = closed_charge(psi, p0, n0)
    print(f"{psi:5.2f} | {u:.3f} | {hole_term:.4f} | "
          f"{electron_term:.3e} | {Q*TO_CM:.3f}")
print("psi_s (V) | Cs (nF/cm^2) | VG-VFB (V) | total C (nF/cm^2)")
for psi in potentials:
    Cs = closed_capacitance(psi, p0, n0)
    V = psi - closed_charge(psi, p0, n0) / C_ox
    C = 1 / (1 / C_ox + 1 / Cs)
    print(f"{psi:5.2f} | {Cs*TO_CM:.2f} | {V:.4f} | {C*TO_CM:.2f}")
print(f"Depletion formula at 0.30 V: {dep_corrected*TO_CM:.3f} nC/cm^2")
print(f"Same without kT/q correction: {dep_plain*TO_CM:.3f} nC/cm^2")
print(f"Threshold surface potential: {psi_th:.4f} V")
print(f"Threshold total charge: {Q_th*TO_CM:.3f} nC/cm^2")
print(f"Threshold electron charge: {-q*electrons_th*TO_CM:.3f} nC/cm^2")
print(f"Threshold hole-deficit charge: {q*holes_th*TO_CM:.3f} nC/cm^2")
print(f"Threshold electron share: {100*-q*electrons_th/Q_th:.2f} percent")
print(f"Threshold surface field: {field_th/1e5:.2f} kV/cm")
print(f"Threshold VG-VFB: {psi_th - Q_th/C_ox:.4f} V")
print(f"Surface holes at -0.10 V: {p_surface/1e6:.3e} cm^-3")
print(f"Fermi-Dirac/Boltzmann holes at -0.10 V: {ratio_p:.5f}")
print(f"Surface electrons at 0.80 V: {n_surface/1e6:.3e} cm^-3")
print(f"Fermi-Dirac/Boltzmann electrons at 0.80 V: {ratio_n:.5f}")
print(f"Largest relative charge difference in tests: {worst:.1e}")
print("every check passed")
```

It prints:

```
Temperature: 300 K; kT/q: 25.852 mV
Relative permittivity, semiconductor: 12
Intrinsic density: 1.00e+10 cm^-3
Acceptor density: 1.00e+16 cm^-3
Bulk holes p0: 1.0000e+16 cm^-3
Bulk electrons n0: 1.0000e+04 cm^-3
Effective density of each band: 3.0e+19 cm^-3
Insulator: thickness 10 nm, rel. permittivity 4
Insulator capacitance: 354.17 nF/cm^2
Debye length: 41.41 nm
Flat-band semiconductor capacitance: 256.61 nF/cm^2
Flat-band total capacitance: 148.80 nF/cm^2
psi_s (V) | us | hole term/p0 | electron term/p0 | Qs (nC/cm^2)
-0.10 | -3.868 | 42.9867 | 2.889e-12 | 61.510
 0.10 | 3.868 | 2.8891 | 4.299e-11 | -15.946
 0.30 | 11.605 | 10.6045 | 1.096e-07 | -30.551
 0.60 | 23.209 | 22.2090 | 1.201e-02 | -44.225
 0.80 | 30.945 | 29.9454 | 2.750e+01 | -71.110
psi_s (V) | Cs (nF/cm^2) | VG-VFB (V) | total C (nF/cm^2)
-0.10 | 1296.72 | -0.2737 | 278.19
 0.10 | 104.52 | 0.1450 | 80.70
 0.30 | 55.72 | 0.3863 | 48.15
 0.60 | 38.95 | 0.7249 | 35.09
 0.80 | 682.39 | 1.0008 | 233.16
Depletion formula at 0.30 V: -30.551 nC/cm^2
Same without kT/q correction: -31.959 nC/cm^2
Threshold surface potential: 0.7143 V
Threshold total charge: -49.315 nC/cm^2
Threshold electron charge: -0.918 nC/cm^2
Threshold hole-deficit charge: -48.397 nC/cm^2
Threshold electron share: 1.86 percent
Threshold surface field: 46.41 kV/cm
Threshold VG-VFB: 0.8536 V
Surface holes at -0.10 V: 4.785e+17 cm^-3
Fermi-Dirac/Boltzmann holes at -0.10 V: 0.99441
Surface electrons at 0.80 V: 2.750e+17 cm^-3
Fermi-Dirac/Boltzmann electrons at 0.80 V: 0.99677
Largest relative charge difference in tests: 4.6e-12
every check passed
```
